# Landau Levels and Level Collapse in a Tilted Dirac Cone: a numerical check

```python
# Result under test: Landau levels of a tilted two-dimensional Dirac cone,
#   E_n = sgn(n) v sqrt(2 e hbar B |n|) (1 - beta^2)^(3/4),   beta < 1,
# for H = w.pi + vx pi_x sigma_x + vy pi_y sigma_y, [pi_x, pi_y] = -i hbar e B,
# v = sqrt(vx vy), beta^2 = (wx/vx)^2 + (wy/vy)^2.
# Dimensionless work: wave vectors in 1/l, velocities in a unit v0,
# energies in hbar v0/l (v0 = v except in the oblique test),
# where l = sqrt(hbar/(e B)) is the magnetic length.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
ID = np.eye(2, dtype=complex)


def cone_matrix(kx, ky, wx, wy, vx, vy, mass=0.0):
    return (wx*kx + wy*ky)*ID + vx*kx*SX + vy*ky*SY + mass*SZ


def unit_energy_contour(wx, wy, vx, vy, points=2000):
    """Polar contour of the upper band at energy 1.
    The bands are homogeneous of degree one, so radius = 1/E(direction)."""
    angle = 2*np.pi*np.arange(points)/points
    matrices = np.array([cone_matrix(np.cos(t), np.sin(t), wx, wy, vx, vy)
                         for t in angle])
    upper = np.linalg.eigvalsh(matrices)[:, 1]
    return angle, upper


def contour_area(wx, wy, vx, vy):
    angle, upper = unit_energy_contour(wx, wy, vx, vy)
    assert upper.min() > 0
    return np.pi*np.mean(1/upper**2)


def landau_matrix(wx, wy, vx, vy, size, curvature=0.0):
    """H in oscillator states; the scalar term -curvature*k^2 is optional.
    The upper spinor component has one state fewer than the lower one, so
    that the cut-off leaves no unpaired state at the top of the basis."""
    a = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    kx = (a + a.T)/np.sqrt(2)
    ky = 1j*(a - a.T)/np.sqrt(2)
    scalar = wx*kx + wy*ky - curvature*np.diag(2*np.arange(size) + 1.0)
    off = vx*kx - 1j*vy*ky
    full = np.block([[scalar, off], [off.conj().T, scalar]])
    keep = np.delete(np.arange(2*size), size - 1)
    return full[np.ix_(keep, keep)]


def central_levels(wx, wy, vx, vy, size=300, curvature=0.0):
    """Levels n = -4..4; states living at the basis edge are discarded."""
    energy, vectors = np.linalg.eigh(
        landau_matrix(wx, wy, vx, vy, size, curvature))
    index = np.concatenate([np.arange(size - 1), np.arange(size)])
    edge_weight = np.sum(np.abs(vectors[index > 0.8*size])**2, axis=0)
    energy = energy[edge_weight < 1e-6]
    zero = np.argmin(np.abs(energy))
    return energy[zero - 4:zero + 5]


def level_formula(n, beta, v=1.0):
    return np.sign(n)*v*np.sqrt(2*np.abs(n))*(1 - beta**2)**0.75


n_values = np.arange(-4, 5)

# --- Ellipse: shape, centre and area from the computed contour
beta_test = 0.8
angle, upper = unit_energy_contour(beta_test, 0, 1, 1)
cx, cy = np.cos(angle)/upper, np.sin(angle)/upper
semi_long = 1/(1 - beta_test**2)
semi_short = 1/np.sqrt(1 - beta_test**2)
conic = ((cx + beta_test*semi_long)/semi_long)**2 + (cy/semi_short)**2
assert np.allclose(conic, 1, atol=1e-10)

oblique = (0.6, 0.4, 1.5, 0.8)          # wx, wy, vx, vy
beta_oblique = np.hypot(0.6/1.5, 0.4/0.8)
for cone, beta in [((beta_test, 0, 1, 1), beta_test), (oblique, beta_oblique)]:
    area_formula = np.pi/(cone[2]*cone[3]*(1 - beta**2)**1.5)
    assert np.isclose(contour_area(*cone), area_formula, rtol=1e-10)

# --- Berry phase pi around the tilted orbit, from gauge-free overlaps
spinors = [np.linalg.eigh(cone_matrix(x, y, beta_test, 0, 1, 1))[1][:, 1]
           for x, y in zip(cx, cy)]
loop = 1.0 + 0j
for first, second in zip(spinors, spinors[1:] + spinors[:1]):
    loop *= np.vdot(first, second)
berry_phase = abs(np.angle(loop))
assert np.isclose(berry_phase, np.pi, atol=1e-8)


# --- Orbital moment (up to a constant factor): zero only without a mass
def orbital_moment(kx, ky, mass):
    energy, u = np.linalg.eigh(cone_matrix(kx, ky, beta_test, 0, 1, 1, mass))
    dhx, dhy = beta_test*ID + SX, SY
    product = (u[:, 1].conj() @ dhx @ u[:, 0])*(u[:, 0].conj() @ dhy @ u[:, 1])
    return product.imag/(energy[1] - energy[0])


assert max(abs(orbital_moment(x, y, 0.0))
           for x, y in zip(cx[::50], cy[::50])) < 1e-12
assert abs(orbital_moment(cx[50], cy[50], 0.5)) > 1e-2

# --- Boost identity (linear in k, so ordinary numbers suffice)
eta, lam = np.arctanh(beta_test), np.sqrt(1 - beta_test**2)
boost = expm(-eta*SX/2)
for kx, ky, energy in [(0.7, -1.3, 0.4), (-2.1, 0.5, -1.7), (0.2, 0.9, 2.3)]:
    left = boost @ (cone_matrix(kx, ky, beta_test, 0, 1, 1) - energy*ID) @ boost
    right = (lam*kx + energy*beta_test/lam)*SX + ky*SY - energy/lam*ID
    assert np.allclose(left, right, atol=1e-12)

# --- Levels: diagonalization against formula and against numerical area
tilts = [0.0, 0.3, 0.6, 0.8, 0.9, 0.95]
computed = {}
for beta in tilts:
    computed[beta] = central_levels(beta, 0, 1, 1)
    assert np.allclose(computed[beta], level_formula(n_values, beta), atol=1e-8)
    from_area = np.sqrt(2*np.pi*np.arange(1, 5)/contour_area(beta, 0, 1, 1))
    assert np.allclose(computed[beta][5:], from_area, atol=1e-8)
oblique_levels = central_levels(*oblique)
assert np.allclose(oblique_levels,
                   level_formula(n_values, beta_oblique, np.sqrt(1.5*0.8)),
                   atol=1e-8)

# --- Critical tilt: number of states with |E| < 1 as the basis grows
counts = {}
for beta in (0.8, 1.0, 1.2):
    counts[beta] = [int(np.sum(np.abs(np.linalg.eigvalsh(
        landau_matrix(beta, 0, 1, 1, size))) < 1)) for size in (100, 400)]
assert counts[0.8][0] == counts[0.8][1]
assert counts[1.0][1] > 1.5*counts[1.0][0]
assert counts[1.2][1] > 1.5*counts[1.2][0]
assert unit_energy_contour(1.2, 0, 1, 1)[1].min() < 0   # open contour

# --- Worked example: rough values for a layered organic Dirac conductor
velocity, tilt, field, temperature = 5.0e4, 0.8, 2.0, 1.0
lattice_nm, permittivity = 1.0, 10.0
e, hbar = const.e, const.hbar
mev = 1e-3*e
length_nm = np.sqrt(hbar/(e*field))*1e9
hv = hbar*velocity/mev*1e9                      # meV nm
scale = hv/length_nm                            # meV
levels = computed[tilt]*scale
e1 = levels[5]
si_formula = (velocity*np.sqrt(2*e*hbar*field)*(1 - tilt**2)**0.75)/mev
assert np.isclose(e1, si_formula, rtol=1e-7)
p = e1/hv
orbit_area = contour_area(tilt, 0, 1, 1)*p**2
area_quantum = 2*np.pi*e*field/hbar*1e-18
assert np.isclose(orbit_area, area_quantum, rtol=1e-7)
small_basis = central_levels(tilt, 0, 1, 1, size=150)*scale
basis_shift = abs(small_basis[5] - e1)
assert basis_shift < 1e-6

# Neglected effects
mu_b = const.physical_constants['Bohr magneton'][0]
zeeman = 2*mu_b*field/mev
thermal = const.k*temperature/mev
coulomb = e**2/(4*np.pi*const.epsilon_0*permittivity*length_nm*1e-9)/mev
min_time_ps = hbar/(e1*mev)*1e12
curv = hv*(1 - tilt)*lattice_nm/(2*np.pi)       # meV nm^2
curv_reduced = curv/length_nm**2/scale
bent = central_levels(tilt, 0, 1, 1, curvature=curv_reduced)*scale
bent_small = central_levels(tilt, 0, 1, 1, 150, curv_reduced)*scale
assert np.allclose(bent[4:6], bent_small[4:6], atol=1e-6)
curvature_shift = (bent[5] - bent[4]) - (levels[5] - levels[4])
branch_top = hv*(1 - tilt)*np.pi/(2*lattice_nm)

print(f"velocity v = {velocity:.1e} m/s")
print(f"tilt beta = {tilt:.2f}")
print(f"field B = {field:.1f} T")
print(f"temperature = {temperature:.1f} K")
print(f"lattice period = {lattice_nm:.1f} nm")
print(f"relative permittivity = {permittivity:.0f}")
print(f"hbar v = {hv:.2f} meV nm")
print(f"magnetic length = {length_nm:.2f} nm")
print(f"Berry phase / pi = {berry_phase/np.pi:.6f}")
print(f"reduction factor = {(1 - tilt**2)**0.75:.4f}")
print(f"untilted level n=1 = {computed[0.0][5]*scale:.3f} meV")
for n in range(0, 5):
    print(f"tilted level n={n} = {abs(levels[4 + n]):.3f} meV")
print(f"spacing n=1 to n=2 = {levels[6] - levels[5]:.3f} meV")
print(f"basis shift of n=1 (150 to 300) = {basis_shift:.1e} meV")
print(f"n=1 orbit: p = {p:.4f} 1/nm")
print(f"n=1 orbit: long semi-axis = {p*semi_long:.4f} 1/nm")
print(f"n=1 orbit: short semi-axis = {p*semi_short:.4f} 1/nm")
print(f"n=1 orbit: far tip = {p/(1 - tilt):.4f} 1/nm")
print(f"n=1 orbit: area = {orbit_area:.5f} 1/nm^2")
print(f"area quantum 2 pi e B/hbar = {area_quantum:.5f} 1/nm^2")
for beta in tilts:
    print(f"beta {beta:.2f}: factor {computed[beta][5]/np.sqrt(2):.4f}, "
          f"n=1 at {computed[beta][5]*scale:.3f} meV")
print(f"oblique anisotropic test: beta = {beta_oblique:.4f}")
print(f"oblique test: n=1 = {oblique_levels[5]:.5f} (reduced unit)")
for beta, pair in counts.items():
    print(f"beta {beta:.1f}: low states, basis 100/400 = {pair[0]}/{pair[1]}")
print(f"Zeeman splitting (g=2) = {zeeman:.3f} meV")
print(f"thermal energy kT = {thermal:.3f} meV")
print(f"scattering time hbar/E1 = {min_time_ps:.2f} ps")
print(f"curvature coefficient = {curv:.3f} meV nm^2")
print(f"curvature shift of E1-E0 = {curvature_shift:.4f} meV")
print(f"top of soft branch = {branch_top:.2f} meV")
print(f"Coulomb energy at magnetic length = {coulomb:.2f} meV")
print(f"Coulomb energy / E1 = {coulomb/e1:.1f}")
print("every check passed")
```

Printed output:

```
velocity v = 5.0e+04 m/s
tilt beta = 0.80
field B = 2.0 T
temperature = 1.0 K
lattice period = 1.0 nm
relative permittivity = 10
hbar v = 32.91 meV nm
magnetic length = 18.14 nm
Berry phase / pi = 1.000000
reduction factor = 0.4648
untilted level n=1 = 2.566 meV
tilted level n=0 = 0.000 meV
tilted level n=1 = 1.192 meV
tilted level n=2 = 1.686 meV
tilted level n=3 = 2.065 meV
tilted level n=4 = 2.385 meV
spacing n=1 to n=2 = 0.494 meV
basis shift of n=1 (150 to 300) = 1.6e-15 meV
n=1 orbit: p = 0.0362 1/nm
n=1 orbit: long semi-axis = 0.1006 1/nm
n=1 orbit: short semi-axis = 0.0604 1/nm
n=1 orbit: far tip = 0.1812 1/nm
n=1 orbit: area = 0.01909 1/nm^2
area quantum 2 pi e B/hbar = 0.01909 1/nm^2
beta 0.00: factor 1.0000, n=1 at 2.566 meV
beta 0.30: factor 0.9317, n=1 at 2.390 meV
beta 0.60: factor 0.7155, n=1 at 1.836 meV
beta 0.80: factor 0.4648, n=1 at 1.192 meV
beta 0.90: factor 0.2878, n=1 at 0.738 meV
beta 0.95: factor 0.1745, n=1 at 0.448 meV
oblique anisotropic test: beta = 0.6403
oblique test: n=1 = 1.04290 (reduced unit)
beta 0.8: low states, basis 100/400 = 5/5
beta 1.0: low states, basis 100/400 = 31/91
beta 1.2: low states, basis 100/400 = 27/55
Zeeman splitting (g=2) = 0.232 meV
thermal energy kT = 0.086 meV
scattering time hbar/E1 = 0.55 ps
curvature coefficient = 1.048 meV nm^2
curvature shift of E1-E0 = -0.0175 meV
top of soft branch = 10.34 meV
Coulomb energy at magnetic length = 7.94 meV
Coulomb energy / E1 = 6.7
every check passed
```
